# Weibull slope of percolation failure against cycles

## Statement

Let an insulating layer fail when a column of $m$ defective sites spans it, and let each site become defective with a probability that grows as the power $a$ of the number of program/erase cycles. While the probability that a given column is complete is small, the number of cycles to failure follows a Weibull distribution of slope $am$. The area of the layer sets the scale of this distribution and does not enter its slope.

### Premises

**P1 (geometry).** The layer has area $A$ and thickness $t$ and lies between two electrodes. It is divided into cubic sites of edge $\ell$. The sites form $M=A/\ell^2$ columns, each of which joins the electrodes and contains $m=t/\ell$ sites. Both $M$ and $m$ are positive integers.

**P2 (independent, lasting damage).** All sites are intact before the first cycle. Sites become defective independently of one another, and a defective site stays defective. After $n$ cycles every site is defective with the same probability $p(n)$.

**P3 (growth law).** The site probability is

$$p(n)=B\,n^{a},\qquad 0\le n<n_{\max}=B^{-1/a},$$

where $B$ and $a$ are positive pure numbers. The limit $n_{\max}$ keeps $p$ below 1.

**P4 (failure criterion).** The layer has failed when all $m$ sites of at least one column are defective. Such a column is called complete. Defects in different columns do not combine into a path.

**P5 (comparison of areas).** A test capacitor of area $A_T$ and a memory cell of area $A_C$ have the same $t$, the same $\ell$ and the same function $p(n)$. Their area ratio is $r=A_T/A_C$.

### Conventions

The cycle count $n$ is treated as a real variable; at integer $n$ the formulas give the probabilities after that many whole cycles. Logarithms are natural. $F(n)$ is the probability that the layer has failed by cycle $n$. The Weibull ordinate $W$ and the local Weibull slope in cycles are

$$W=\ln[-\ln(1-F)],\qquad \beta_{\mathrm{loc}}=\frac{dW}{d\ln n}.$$

A Weibull distribution of slope $\beta$ and characteristic life $\eta$ is $1-\exp[-(n/\eta)^\beta]$. Its ordinate is the straight line $W=\beta\ln(n/\eta)$, and it takes the value $1-1/e$ at $n=\eta$.

### Results

The following hold for $0<n<n_{\max}$. The first three rest on P1 to P4, and the fourth uses P5 as well.

**Result 1 (distribution).** With $q$ the probability that a given column is complete,

$$F(n)=1-(1-q)^M,\qquad q=p^m=B^m n^{am}. \tag{1}$$

**Result 2 (slope).** The local slope obeys

$$am<\beta_{\mathrm{loc}}<\frac{am}{1-q}, \tag{2}$$

so it tends to $am$ as $q\to0$.

**Result 3 (Weibull form).** Define

$$F_W(n)=1-\exp\left(-MB^m n^{am}\right). \tag{3}$$

This is a Weibull distribution with

$$\beta=am,\qquad \eta=B^{-1/a}M^{-1/(am)}, \tag{4}$$

and it differs from $F$ by no more than

$$0\le F-F_W\le\min\left(qF_W,\ \frac{4}{e^2M}\right). \tag{5}$$

**Result 4 (area scaling).** At equal cycle counts the capacitor and the cell are related by

$$1-F_T=(1-F_C)^r,\qquad W_T-W_C=\ln r. \tag{6}$$

Their Weibull forms have the same slope, and their characteristic lives are related by

$$\eta_C=\eta_T\,r^{1/\beta}. \tag{7}$$

## Proof

### Step 1. The failure probability

A column is complete when each of its $m$ sites is defective. By P2 these are $m$ independent events of probability $p$, so their joint probability is the product $q=p^m$. The column is incomplete with probability $1-q$.

By P1 no site belongs to two columns. The states of different columns are therefore determined by disjoint sets of independent sites and are themselves independent. The number of complete columns is binomial, and the probability that it equals $k$ is

$$P_k=\binom{M}{k}q^k(1-q)^{M-k}.$$

By P4 the layer is in the failed state when $k\ge1$. The probabilities $P_k$ sum to 1, so the failed state has probability $1-P_0=1-(1-q)^M$.

It remains to identify this with the cumulative probability $F(n)$. A defective site stays defective, so a column that was complete at an earlier cycle is still complete at cycle $n$. The events "failed at some cycle up to $n$" and "in the failed state at cycle $n$" are thus the same event, and $F=1-(1-q)^M$. Up to this point the form of $p(n)$ has not been used. Inserting P3 gives $q=(Bn^a)^m=B^mn^{am}$, which proves Result 1.

### Step 2. The slope of the Weibull plot

Define

$$L(q)=-\ln(1-q)=\int_0^q\frac{dz}{1-z}.$$

Equation (1) gives $-\ln(1-F)=ML(q)$. A second logarithm turns the product into a sum:

$$W=\ln M+\ln L(q). \tag{8}$$

The number of columns appears in a term that does not depend on $n$, and so it drops out on differentiation. For any differentiable $p(n)$ between 0 and 1, the two derivatives needed are

$$\frac{d\ln L}{dq}=\frac{1}{(1-q)L(q)},\qquad \frac{dq}{d\ln n}=m\,q\,\frac{d\ln p}{d\ln n}.$$

The second follows from $\ln q=m\ln p$. By the chain rule their product is the local slope:

$$\beta_{\mathrm{loc}}=m\,g(q)\,\frac{d\ln p}{d\ln n},\qquad g(q)=\frac{q}{(1-q)L(q)}. \tag{9}$$

The slope has three factors. The factor $m$ counts the defects needed to complete a column. The logarithmic derivative states how fast the site probability grows with cycling. The factor $g$ depends on the column probability alone. Under P3, $\ln p=\ln B+a\ln n$, so the logarithmic derivative equals $a$ and

$$\beta_{\mathrm{loc}}=am\,g(q). \tag{10}$$

### Step 3. Bounds on the slope

For $0<z<q<1$ the integrand of $L$ lies strictly between 1 and $1/(1-q)$. Integration over an interval of length $q$ gives

$$q<L(q)<\frac{q}{1-q}. \tag{11}$$

The right-hand inequality says that $(1-q)L<q$, that is, $g>1$. The left-hand inequality says that $q/L<1$, that is, $g<1/(1-q)$. Multiplying both bounds on $g$ by $am$ proves Result 2.

The leading departure from $am$ follows from the series $L=q+q^2/2+q^3/3+\cdots$. Multiplication by $1-q$ gives $(1-q)L=q\,(1-q/2-q^2/6-\cdots)$, and inversion of the bracket gives

$$g(q)=1+\frac{q}{2}+\frac{5q^2}{12}+O(q^3). \tag{12}$$

The bound can also be written in terms of the height on the Weibull plot. By (8), $L=e^W/M$, and by the definition of $L$, $1/(1-q)=e^L$. Hence

$$1<\frac{\beta_{\mathrm{loc}}}{am}<\exp\left(\frac{e^W}{M}\right). \tag{13}$$

Over any fixed range of $W$, the slope therefore tends uniformly to $am$ as the number of columns grows.

### Step 4. The Weibull form and its error

Let $x=Mq=MB^mn^{am}$, the mean number of complete columns. Equation (3) reads $F_W=1-e^{-x}$. To bring it into Weibull form, require $x=(n/\eta)^\beta$ for every $n$. Equal powers of $n$ give $\beta=am$. Equal coefficients give $\eta^{-am}=MB^m$, so that

$$\eta=(MB^m)^{-1/(am)}=B^{-1/a}M^{-1/(am)}.$$

This proves (4).

The difference between the two distributions is $F-F_W=e^{-x}-(1-q)^M$. It is bounded with the inequality $e^z\ge1+z$, valid for every real $z$.

With $z=-q$ the inequality gives $1-q\le e^{-q}$. Both sides are positive, so raising them to the power $M$ gives $(1-q)^M\le e^{-x}$. Thus $F-F_W\ge0$: the Weibull form does not exceed the failure probability.

With $z=q$ it gives $(1-q)e^{q}\ge(1-q)(1+q)=1-q^2$. Raise this to the power $M$ and apply Bernoulli's inequality, $(1+z)^M\ge1+Mz$ for $z\ge-1$ and positive integer $M$:

$$(1-q)^M\ge(1-q^2)^M e^{-x}\ge(1-Mq^2)\,e^{-x}.$$

Subtracting from $e^{-x}$ leaves

$$F-F_W\le Mq^2e^{-x}=q\,x\,e^{-x}=\frac{x^2e^{-x}}{M}. \tag{14}$$

Two bounds follow from (14). First, $e^x\ge1+x$ implies $xe^{-x}\le1-e^{-x}=F_W$, so $F-F_W\le qF_W$. This bounds the relative error, including in the early tail where $F$ itself is small. Second, the derivative of $x^2e^{-x}$ is $x(2-x)e^{-x}$, which changes from positive to negative at $x=2$. The maximum of $x^2e^{-x}$ for $x>0$ is therefore $4/e^2$, and $F-F_W\le4/(e^2M)$ at every cycle count. Together these bounds prove (5) and complete Result 3.

### Step 5. Scaling with area

By P5 the capacitor and the cell have the same $q$ at the same $n$, and by P1 their column numbers are in the ratio $M_T/M_C=r$. Step 1 then gives

$$1-F_T=(1-q)^{M_T}=\left[(1-q)^{M_C}\right]^r=(1-F_C)^r.$$

In (8) the term $\ln L(q)$ is common to both structures, so $W_T-W_C=\ln M_T-\ln M_C=\ln r$. This proves (6), and the argument has used neither P3 nor a small $q$.

Under P3 the two structures share $B$, $a$ and $m$. Equation (4) gives both the same $\beta$, and in the ratio of their characteristic lives the factor $B^{-1/a}$ cancels:

$$\frac{\eta_C}{\eta_T}=\left(\frac{M_C}{M_T}\right)^{-1/\beta}=r^{1/\beta}.$$

This proves (7). The two parts of Result 4 use different premises. Equation (6) compares the structures at one cycle count and holds for any growth law. Equation (7) compares them at two different cycle counts and needs the power law to hold at both.

## Consequences

### Cycles to a given failure probability

For a prescribed failure probability $F$, write $H=-\ln(1-F)$ and $y=H/M$. Solving $1-F=(1-q)^M$ for $q$ gives the column and site probabilities at which $F$ is reached:

$$q_F=1-e^{-y}=2e^{-y/2}\sinh\frac{y}{2},\qquad p_F=q_F^{1/m}. \tag{15}$$

These depend on $F$ and the geometry, and not on the growth law. Under P3 the corresponding cycle count is

$$n_F=\left(\frac{p_F}{B}\right)^{1/a}=B^{-1/a}\left(1-e^{-y}\right)^{1/\beta}. \tag{16}$$

Inverting the Weibull form (3) instead gives

$$n_F^W=\eta\,H^{1/\beta}=B^{-1/a}\,y^{1/\beta}. \tag{17}$$

The ratio of (16) to (17) is $[(1-e^{-y})/y]^{1/\beta}$. For $y>0$ one has $1-e^{-y}<y$. Also $\sinh(y/2)>y/2$, so the second form in (15) gives $1-e^{-y}>ye^{-y/2}$. Hence

$$\exp\left(-\frac{H}{2\beta M}\right)<\frac{n_F}{n_F^W}<1. \tag{18}$$

By (17), the cycle counts at two failure probabilities stand in the ratio $(H_2/H_1)^{1/\beta}$. The product $am$ thus fixes the relative spread of the lifetimes in the Weibull form, whatever the values of $B$ and $M$.

### Defect fraction at the characteristic life

At $n=\eta$ the mean number of complete columns is $x=1$. Therefore

$$q(\eta)=\frac1M,\qquad p(\eta)=M^{-1/m}. \tag{19}$$

The mean fraction of defective sites at the characteristic life is independent of $B$ and $a$. It is larger in the cell than in the capacitor by the factor $r^{1/m}$. Since $n$ is proportional to $p^{1/a}$, this factor becomes $r^{1/(am)}$ in cycles, in agreement with (7). The small parameter in Results 2 and 3 is $q=p^m$; those results place no further condition on $p$.

### Failure rate

The failure rate per cycle among the surviving structures is, in the Weibull form,

$$-\frac{d\ln(1-F_W)}{dn}=\frac{\beta}{\eta}\left(\frac{n}{\eta}\right)^{\beta-1}.$$

It rises with cycling if $am>1$, is constant if $am=1$, and falls if $am<1$. The rate at which sites become defective, $dp/dn=aBn^{a-1}$, falls with cycling if $a<1$. For $1/m<a<1$, therefore, each cycle adds fewer defects on average than the one before, while the failure rate rises.

### Parameters from two readings

Let the failure probabilities of the capacitor be $F_1$ at $n_1$ cycles and $F_2$ at $n_2>n_1$ cycles, with ordinates $W_1$ and $W_2$. The Weibull line through these two points has

$$\beta=\frac{W_2-W_1}{\ln(n_2/n_1)},\qquad \eta_T=n_1\,e^{-W_1/\beta}. \tag{20}$$

The quotient in (20) is the average of $\beta_{\mathrm{loc}}$ over the interval in $\ln n$. Because $q$ increases with $n$, (2) places it between $am$ and $am/(1-q_2)$, where $q_2$ is the column probability at the second reading.

The Weibull form contains $a$ and $m$ through $\beta$ and $\eta$, so these two parameters do not determine $a$ and $m$ separately. Once the site edge $\ell$ is specified, P1 supplies $m$ and $M_T$, and (4) gives

$$a=\frac{\beta}{m},\qquad B=M_T^{-1/m}\,\eta_T^{-a}. \tag{21}$$

The scaling law (7) needs $\beta$, $\eta_T$ and $r$, and does not need this separation. Its sensitivity to the slope follows from $\ln\eta_C=\ln\eta_T+(\ln r)/\beta$. At fixed $\eta_T$,

$$\frac{\partial\ln\eta_C}{\partial\ln\beta}=-\frac{\ln r}{\beta}. \tag{22}$$

For $r>1$, a slope that is set too high gives a cell life that is too short.

### A growth law that saturates

The part played by P3 can be isolated by replacing it and keeping the other premises.

**P3′.** Defects are created at each site by an independent Poisson process, with mean number $\lambda=B_s n^{a_s}$ after $n$ cycles, where $B_s$ and $a_s$ are positive. A site is defective when it holds at least one defect.

The Poisson probability of no defect is $e^{-\lambda}$, so $p=1-e^{-\lambda}$, which stays below 1 for every $n$. Since $d\lambda/d\ln n=a_s\lambda$, the logarithmic derivative of $p$ is $a_s\lambda e^{-\lambda}/(1-e^{-\lambda})$. Equation (9) holds for any growth law and gives

$$\beta_{\mathrm{loc}}=a_s m\,g(q)\,s(\lambda),\qquad s(\lambda)=\frac{\lambda}{e^\lambda-1}. \tag{23}$$

From $e^\lambda-1>\lambda$ it follows that $s<1$. From the identity $s=(\lambda/2)\coth(\lambda/2)-\lambda/2$ and from $\tanh z<z$ for $z>0$ it follows that $s>1-\lambda/2$. The slope thus tends to $a_sm$ as $\lambda\to0$. For small $\lambda$, $s=1-\lambda/2+O(\lambda^2)$, whereas $g-1$ is of order $\lambda^m$. For $m\ge2$ the leading departure from $a_sm$ is therefore a decrease, and it is of first order in the site probability.

Equation (15) still applies. The cycle count at which a failure probability $F$ is reached becomes

$$n_F^{s}=\left(\frac{\lambda_F}{B_s}\right)^{1/a_s},\qquad \lambda_F=-\ln(1-p_F). \tag{24}$$

Two readings on the capacitor give two values $\lambda_1$ and $\lambda_2$ through (15) and (24). They fix the parameters as

$$a_s=\frac{\ln(\lambda_2/\lambda_1)}{\ln(n_2/n_1)},\qquad B_s=\lambda_1\,n_1^{-a_s}. \tag{25}$$

## Numerical illustration: from a test capacitor to a single cell

Take a model oxide of thickness 6 nm that obeys P1 to P5, with an assumed site edge of 1 nm. Each column then has $m$ = 6 sites. The test capacitor is a square of side 0.01 cm and the cell is a square of side 50 nm, so the area ratio is $r$ = 4.00 × 10⁶. As made-up readings, let the failure probability of the capacitor be 0.1 after 1000 cycles and 0.9 after 2800 cycles. All results below are those of this model.

**Slope and growth law.** The two ordinates are $W_1$ = −2.250 and $W_2$ = 0.8340. Equation (20) gives $\beta$ = 2.996 and $\eta_T$ = 2120 cycles. By (15) the column probability at the second reading is $q_2$ = 2.30 × 10⁻¹⁰, and by (2) the fitted slope exceeds $am$ by a relative amount below $q_2/(1-q_2)$. Equation (21) gives $a$ = 0.4993 and $B$ = 4.71 × 10⁻⁴. The range of P3 ends at $n_{\max}$ = 4.62 × 10⁶ cycles.

**Scaling to the cell.** By (6) the Weibull plot of the cell lies below that of the capacitor by $\ln r$ = 15.2. At the two cycle counts of the readings, the failure probabilities of the cell are 2.63 × 10⁻⁸ and 5.76 × 10⁻⁷; these two values do not depend on the growth law. By (7) the characteristic life of the cell is longer than that of the capacitor by the factor $r^{1/\beta}$ = 160, while the defect fraction at that life is larger by $r^{1/m}$ = 12.6. Equations (7), (17) and (19) give the following values.

| Quantity | Capacitor | Cell |
|---|---|---|
| Number of columns $M$ | 1.00 × 10¹⁰ | 2500 |
| Characteristic life $\eta$ (cycles) | 2120 | 3.39 × 10⁵ |
| Defect fraction $p(\eta)$ | 0.0215 | 0.271 |
| Cycles to failure probability 0.1 | 1000 | 1.60 × 10⁵ |
| Cycles to failure probability 0.9 | 2800 | 4.48 × 10⁵ |

All cycle counts in the table lie below $n_{\max}$. The sensitivity (22) equals −5.07; to first order, this is the percentage change in $\eta_C$ for an increase of one percent in the slope.

**Accuracy of the Weibull form for the cell.** At $n=\eta_C$ the column probability is $q$ = 4.00 × 10⁻⁴. By (10) the local slope there exceeds $am$ by the fraction 2.00 × 10⁻⁴. By (5) the Weibull form differs from (1) by at most 2.17 × 10⁻⁴ at any cycle count in the range of P3. The cycle count (16) at which $F=1-1/e$ falls short of $\eta_C$ by the fraction 6.68 × 10⁻⁵, within the bound (18).

**Dependence on the growth law.** Fitting P3′ to the same two readings by (25) gives $a_s$ = 0.5042 and $B_s$ = 4.58 × 10⁻⁴. The next table compares the cycle counts of the cell under the power law, from (17), with those under the saturating law, from (24).

| Cell failure probability $F$ | Defect fraction $p_F$ | $n_F^W$ (cycles) | $n_F^s$ (cycles) | $n_F^s/n_F^W$ |
|---|---|---|---|---|
| 1 × 10⁻⁶ | 0.0271 | 3370 | 3370 | 1.001 |
| 1 × 10⁻⁴ | 0.0585 | 1.57 × 10⁴ | 1.59 × 10⁴ | 1.018 |
| 0.01 | 0.126 | 7.30 × 10⁴ | 7.87 × 10⁴ | 1.079 |
| $1-1/e$ | 0.271 | 3.39 × 10⁵ | 4.28 × 10⁵ | 1.264 |

In the first row the two laws agree to better than one percent. They separate as the defect fraction rises further above 0.0248, its value at the second reading on the capacitor. In the last row the saturating law has, by (23), a local slope of 2.57. Under the power law P3 the Weibull form of the cell keeps the slope $am$ = 2.996 of the capacitor, reaches a failure probability of 1 × 10⁻⁶ after 3370 cycles, and has a characteristic life of 3.39 × 10⁵ cycles.